APPENDIX: ELECTROMAGNON SPECTRAL WEIGHT AND THE STATIC PERMITTIVITY STEP

A polar phonon coupled linearly to a magnon transfers part of its electric-dipole weight to the magnon and raises the static permittivity. The derivation gives both quantities for finite coupling, then to second order in the coupling, and applies them to a crystal in which a magnetic field switches the coupling off.

1. Premises and conventions

(a) The response is linear and uniform in space. The macroscopic electric field E and the polarisation P lie along one crystal axis, and ε is the relative permittivity along that axis in SI units. Time dependence is exp(−iωt).

(b) One polar phonon has the coordinate Q, scaled so that its kinetic energy density is ½(dQ/dt)². Its frequency at E = 0 with the spins held fixed is ω0. It carries the polarisation √ε0 Ω Q, where ε0 is the vacuum permittivity and Ω has the dimension of a frequency. All faster electric processes are collected in a constant ε∞.

(c) One magnon is described by two small spin deviations a and b, scaled to be canonically conjugate with respect to the energy density. Its energy density is ½Aa² + ½Bb² with A > 0 and B > 0.

(d) The phonon couples to a through the energy density −κQa, with κ real. The magnon has no direct coupling to E, and the magnetic component of the radiation is left out.

(e) Both modes have the same friction rate γ > 0. It gives the absorption lines a width and drops out of the weights and of the static response.

(f) The magnon lies below the phonon, and the coupled system is stable. With ωm² = AB and g = κ√B, these conditions read ωm < ω0 and g² < ω0²ωm². The coupling g has the dimension of a squared frequency.

2. Equations of motion

The energy density that contains the coordinates is

u = ½(dQ/dt)² + ½ω0²Q² + ½Aa² + ½Bb² − κQa − √ε0 Ω Q E.

The force on Q is −∂u/∂Q, so with friction

d²Q/dt² + γ dQ/dt + ω0²Q = κa + √ε0 Ω E.

Hamilton's equations for the spin pair are da/dt = ∂u/∂b and db/dt = −∂u/∂a. With friction in the second,

da/dt = Bb,  db/dt = −Aa + κQ − γb.

Differentiating the first and inserting the second gives

d²a/dt² + γ da/dt + ABa = BκQ.

Define m = a/√B. Then κa = κ√B m = gm, and dividing the last equation by √B turns its right-hand side into κ√B Q = gQ. The same g therefore appears in both equations:

d²Q/dt² + γ dQ/dt + ω0²Q − gm = √ε0 Ω E,
d²m/dt² + γ dm/dt + ωm²m − gQ = 0.

3. Permittivity

For the time dependence exp(−iωt), the operator d²/dt² + γ d/dt becomes −z, where

z = ω² + iγω.

The equations of motion become algebraic:

(ω0² − z)Q − gm = √ε0 Ω E,
(ωm² − z)m = gQ.

The second gives m = gQ/(ωm² − z). Inserting this in the first gives

Q = √ε0 Ω E / [ω0² − z − g²/(ωm² − z)].

The polarisation is P = ε0(ε∞ − 1)E + √ε0 Ω Q, and ε = 1 + P/(ε0E). Hence

ε(ω) = ε∞ + Ω² / [ω0² − z − g²/(ωm² − z)].  (1)

In the limit γ → 0, z becomes ω².

4. Frequencies of the coupled modes

Multiplying numerator and denominator of the fraction in (1) by ωm² − z gives

ε − ε∞ = Ω²(ωm² − z) / [(ω0² − z)(ωm² − z) − g²].  (2)

The poles are the roots of the denominator. Let D = ω0² − ωm², which is positive by premise (f), and try z = ω0² + s. The denominator then equals (−s)(−D − s) − g², which vanishes if

s(D + s) = g².  (3)

Trying z = ωm² − s gives (D + s)s − g², which vanishes under the same condition. Taking the positive root of (3),

s = ½[√(D² + 4g²) − D],

the two poles are

λ₊ = ω0² + s,  λ₋ = ωm² − s.

For g ≠ 0 the coupling pushes the squared frequencies apart by s each. Their product follows from (3):

λ₊λ₋ = ω0²ωm² − s(D + s) = ω0²ωm² − g².

This is positive by premise (f). Since λ₊ is positive, λ₋ is positive too.

5. Weights of the two lines

The denominator in (2) is (λ₊ − z)(λ₋ − z), so the response splits into partial fractions:

ε − ε∞ = S₊/(λ₊ − z) + S₋/(λ₋ − z).  (4)

Multiplying (2) and (4) by λ₋ − z and setting z = λ₋ gives S₋ = Ω²(ωm² − λ₋)/(λ₊ − λ₋). The same operation at the other pole gives S₊ = Ω²(λ₊ − ωm²)/(λ₊ − λ₋). With ωm² − λ₋ = s, λ₊ − ωm² = D + s and λ₊ − λ₋ = D + 2s,

S₋ = Ω² s/(D + 2s),  S₊ = Ω² (D + s)/(D + 2s).  (5)

Adding the two gives

S₊ + S₋ = Ω².  (6)

The weight gained by the magnon is the weight lost by the phonon, for every g allowed by premise (f).

6. The weights as absorption integrals

The constants S₊ and S₋ measure integrated absorption. For one term of (4) with pole λ > 0,

ω Im[1/(λ − z)] = γω² / [(λ − ω²)² + γ²ω²].

Set v = ω − λ/ω. Then (λ − ω²)² = ω²v², and the right-hand side becomes γ/(v² + γ²). Let J be its integral over ω from 0 to ∞. The substitution ω → λ/ω changes v to −v and dω to (λ/ω²)dω once the limits are put back in order, so J is also the integral of γ/(v² + γ²) with the extra factor λ/ω². Averaging the two forms and using dv = (1 + λ/ω²)dω gives

J = ½ ∫ γ dv/(v² + γ²) = π/2,

where v runs from −∞ to ∞. The result depends on neither γ nor λ. Each line therefore satisfies

(2/π) ∫ ω Im ε dω = S,

with its own part of ε in the integrand and ω running from 0 to ∞. By (6), the integral over the complete spectrum is

∫ ω Im ε dω = πΩ²/2,

with and without coupling.

7. Borrowed weight at weak coupling

From (3), s = g²/(D + s). Inserting this in (5) gives

S₋ = Ω²g² / [(D + s)(D + 2s)].  (7)

Since s = g²/D + O(g⁴), the leading term is

S₋ ≈ Ω²g²/(ω0² − ωm²)².  (8)

For g ≠ 0 both factors in the denominator of (7) exceed D, so (8) is an upper bound on S₋.

8. Static permittivity step

At ω = 0, z vanishes and (1) becomes

ε(0) = ε∞ + Ω²/(ω0² − g²/ωm²).

Without coupling the second term is Ω²/ω0². The step δε is the difference. Over a common denominator it reads

δε = Ω²(g²/ωm²) / [ω0²(ω0² − g²/ωm²)].

With η = g²/(ω0²ωm²), which is less than 1 by premise (f),

δε = [Ω²g²/(ω0⁴ωm²)] / (1 − η).  (9)

To second order in g,

δε ≈ Ω²g²/(ω0⁴ωm²).  (10)

For g ≠ 0 the step is positive, and (10) is smaller than (9) by the factor 1 − η.

9. How the two lines share the step

By (4), the static contribution of a line is its weight divided by its squared frequency. The magnon line contributes

S₋/λ₋ = Ω²g²/(D²ωm²) + O(g⁴).

This differs from (10) because the phonon line changes as well. Its weight falls to Ω² − Ω²g²/D² and its squared frequency rises to ω0² + g²/D, both to second order. Its contribution changes by

S₊/λ₊ − Ω²/ω0² = −Ω²g²/(D²ω0²) − Ω²g²/(Dω0⁴) + O(g⁴).

The first term is the lost weight and the second is the hardening of the phonon. To add the parts, use 1/ωm² − 1/ω0² = D/(ω0²ωm²). The magnon contribution and the lost-weight term combine to Ω²g²/(Dω0²ωm²). Including the hardening term gives

[Ω²g²/(Dω0²)](1/ωm² − 1/ω0²) = Ω²g²/(ω0⁴ωm²),

in agreement with (10). For g ≠ 0, S₊ < Ω² and λ₊ > ω0², so the phonon contribution falls. The magnon contribution S₋/λ₋ is thus larger than the net step δε.

The fractional step relative to the uncoupled phonon contribution is δε/(Ω²/ω0²) ≈ g²/(ω0²ωm²). The fractional transfer of weight is S₋/Ω² ≈ g²/D². Their ratio at leading order is D²/(ω0²ωm²), which grows as ωm is lowered at fixed ω0.

10. Illustration: a model crystal with the electromagnon suppressed by a magnetic field

The model crystal has the coupled phonon and magnon described above at zero magnetic field. A static magnetic field is assumed to change the spin order so that κ, and with it g, becomes zero, while ε∞, Ω and ω0 stay fixed. The magnon frequency may change with the field, because ωm drops out of (1) when g = 0. All parameters below are assumed, and the results belong to this model.

Frequencies are given as wavenumbers, ω/(2πc), where c is the speed of light. Squared frequencies, weights and g are correspondingly divided by (2πc)². This common scaling leaves ε unchanged. The assumed values are:

ω0: 120 cm⁻¹
ωm at zero field: 25 cm⁻¹
Ω: 300 cm⁻¹
g at zero field: 600 cm⁻²
ε∞: 5

They give D = 13775 cm⁻² and η = 0.0400, so the stability condition is met. The root of (3) is s = 26.1 cm⁻². The coupled modes lie at √λ₋ = 24.47 cm⁻¹ and √λ₊ = 120.1 cm⁻¹.

Equation (5) gives the magnon weight S₋ = 169.8 cm⁻², and the leading form (8) gives 170.8 cm⁻². The transferred fraction S₋/Ω² is 0.189 per cent.

The static contributions are as follows:

Magnon line, S₋/λ₋: 0.2835
Change of the phonon line, S₊/λ₊ − Ω²/ω0²: -0.0231
Net step from (9): 0.2604
Leading form (10): 0.2500

When the magnetic field removes the coupling, the magnon line loses its electric-dipole weight, and the phonon regains S₋. The static permittivity falls from 11.51 to 11.25. The fall equals 4.17 per cent of the uncoupled phonon contribution Ω²/ω0², although the weight returned is 0.189 per cent of Ω².